# Why a misfit dislocation cannot simply stop inside an epilayer

## Question

I have been looking at plan-view electron micrographs of a relaxed SiGe layer on Si(001). The interface shows a grid of misfit dislocations, but many of the lines do not cross the whole picture. They run for some micrometres and stop.

My explanation was that a misfit dislocation is a strip of bad bonding at the interface. Where the strain has been relieved there is a strip; where it has not, the bonding is good and the strip ends. A colleague says that a dislocation cannot end inside a good crystal, and that every such end must be joined to something. Why not, if the atoms beyond the end are all in their proper places? And does it matter for the layer above?

## Answer

Your colleague is right, and it matters a great deal for the layer above. The line you see stopping at the interface usually turns upward and runs through the film to its surface. To see why it must go somewhere, we need the quantity that makes a dislocation more than a strip of bad bonds.

### What the line carries

Call a region good crystal if every atom in it has recognisable lattice neighbours. The atoms may be strained or vibrating, but for each pair of neighbours $A$ and $B$ we can say which lattice vector $\mathbf t_{AB}$ leads from one to the other. Reversing the step reverses the vector, $\mathbf t_{BA}=-\mathbf t_{AB}$. In silicon and SiGe, which have the diamond structure, I use the atoms of one of the two fcc sublattices.

Choose a direction along the dislocation. Walk around it from atom to atom in the right-handed sense, staying in good crystal: so many steps one way, so many a second way, then the same numbers back. The lattice vectors of these steps add to zero. In a perfect crystal you return to the starting atom $S$. Around a dislocation you arrive at another atom $F$, and the vector from $S$ to $F$ is the Burgers vector $\mathbf b$. This is the sign convention used below.

Now close the path with one more step, from $F$ back to $S$. Its lattice vector is $-\mathbf b$. For the closed chain of atoms $C$,

$$\sum_C \mathbf t = 0+(-\mathbf b)=-\mathbf b .$$

### Why the line cannot end in good crystal

Suppose the line did end at a point with good crystal all around it. Stretch a surface across the circuit $C$ like a bag, passing beyond the supposed end. The bag does not cut the line, so it lies entirely in good crystal.

Divide the bag into small cells whose corners are atoms. Around each cell the lattice steps add to zero, because that is what good crystal means locally. Add up all the cells. Each edge inside the bag belongs to two cells and is walked once in each direction, so its contributions $\mathbf t_{AB}$ and $\mathbf t_{BA}$ cancel. The outer edge $C$ remains:

$$\sum_C \mathbf t=\sum_{\rm cells}\Big(\sum_{\rm cell}\mathbf t\Big)=0 .$$

Comparison with the previous equation gives $\mathbf b=0$. There was no dislocation in the first place. A line with $\mathbf b\neq0$ must therefore pierce every such bag, which means that it continues.

The same argument shows that $\mathbf b$ is constant along an unbranched line: slide the circuit along the line, and the tube it sweeps out consists of cells that close.

The proof also tells us where a line may end. It fails where the bag cannot be tiled with good cells:

- At a free surface the bag would have to pass through vacuum. The top of the film, the side of a mesa, the edge of the wafer and the wall of a void all qualify.
- At a grain boundary or the edge of an amorphous region there is no single lattice with which to label the steps, and the boundary can take up the Burgers vector.
- At a meeting point with other dislocations, the bag is pierced by those other lines.

A vacancy or a single impurity atom is not on this list. One can draw a cell around it through atoms that still have their lattice neighbours, and that cell closes. Nor is a coherent film/substrate interface an end: the atomic rows continue through it, and a small strain changes the lengths of steps, not their number.

### Could the dislocation fade out?

Your strip picture suggests a gradual ending. It helps to think of slip. A glide dislocation is the edge of an area over which the upper part of the crystal has moved by $\mathbf b$ relative to the lower part. Inside the area the move is a full lattice vector, so the atoms fit again. Outside it there has been no move. The edge of an area has no loose end, except where the area runs out of the crystal.

To make the edge fade away, the slip would have to fall gradually from $\mathbf b$ to zero. On the way it would have to pass through values that are not lattice vectors, and these do not restore the crystal. If it falls along a straight path, for example, it is somewhere $\mathbf b/2$. Take a {111} glide plane with cubic lattice parameter $a$. Neighbouring planes of the sublattice are $a/\sqrt3$ apart, and atoms within a plane have spacing $s=a/\sqrt2$, which is also the length of $\mathbf b$. Without slip, an upper atom sits over the centre of a triangle, at a sideways distance $s/\sqrt3$ from each corner. Its distance from them is

$$d_0=\sqrt{\frac{a^2}{3}+\frac{s^2}{3}}=\sqrt{\frac{a^2}{3}+\frac{a^2}{6}}=\frac{a}{\sqrt2}=0.7071\,a .$$

Put two corners at $(0,0)$ and $(s,0)$, with $\mathbf b$ along the first axis. The triangle centre is at $(s/2,\;s/(2\sqrt3))$. A shift by $s/2$ brings the upper atom to $(s,\;s/(2\sqrt3))$, a sideways distance $s/(2\sqrt3)$ from the second corner. The closest distance is now

$$d_{1/2}=\sqrt{\frac{a^2}{3}+\frac{s^2}{12}}=\sqrt{\frac{a^2}{3}+\frac{a^2}{24}}=\sqrt{\frac38}\,a=0.6124\,a .$$

This is 0.866 of the proper distance between atoms of the sublattice, which in silicon are second neighbours. The bonds themselves, of length $0.433\,a$, change more: across the closely spaced pair of {111} planes they would shrink to $\sqrt{1/48+1/24}\,a=0.250\,a$, and across the widely spaced pair they would stretch to $\sqrt{3/16+1/8}\,a=0.559\,a$. The fading region is a planar fault, not the perfect crystal we assumed.

Some fractional slips do give a well-defined stacking fault, and a dislocation can split into two partial dislocations with such a fault between them. For example,

$$\frac a2[1\,0\,\bar1]=\frac a6[2\,\bar1\,\bar1]+\frac a6[1\,1\,\bar2].$$

A circuit around the whole pair still passes through good crystal and still gives $\mathbf b$, so the pair cannot end there either.

### What happens at the end you see

Take $X=[1\bar10]$, $Y=[110]$ and $Z=[001]$, with $Z$ pointing out of the film. Let the misfit segment lie along $X$ with $\mathbf b=\frac a2[10\bar1]$ on the (111) glide plane. This sign serves to show the bookkeeping; a segment that relieves compressed SiGe has the opposite $\mathbf b$, which reverses all the Burgers vectors below together and leaves the argument unchanged. The complete line comes down from the surface through one threading arm, follows the interface, and goes up through another arm. It is a half-loop.

Following this direction, $\mathbf b$ is the same on all three parts. If we instead view both arms upward, we have reversed the direction of the left one. Its circuit is then walked backwards and its Burgers vector changes sign:

$$\mathbf b_{\rm left,\,up}=-\mathbf b,\qquad \mathbf b_{\rm right,\,up}=+\mathbf b .$$

A circuit around both arms gives $-\mathbf b+\mathbf b=0$.

I checked this bookkeeping on a block of 122,811 atoms containing such a half-loop, a coherently stretched film and small random displacements. Circuits found their way by searching for the nearest atom at each step. The misfit segment and the right arm gave $\frac a2[10\bar1]$, the left arm viewed upward gave $\frac a2[\bar101]$, and a circuit around both arms closed. The largest deviation of any closure from a lattice vector was $0.093\,a$, small beside the shortest lattice vector, $0.707\,a$. The displacements were constructed to have the topology of a half-loop, not relaxed to equilibrium. The check therefore confirms the signs and the reading of the circuits; the impossibility of a loose end rests on the proof above.

It also answers your remark about the atoms beyond the end. A circuit placed beyond the end of the misfit segment does close: it encloses no net Burgers vector, as expected where the atoms are in their proper places. But you cannot slide a circuit from the segment to that place without cutting through the threading arm. The arm is what separates the two results.

### Closing up, or meeting another line

A dislocation may instead form a closed loop inside the crystal. Suppose its lower side lies at the interface and its upper side inside the film. The two sides run in opposite directions with the same $\mathbf b$, so a circuit around both closes. The film above the loop therefore gains no lasting offset relative to the substrate. To relieve the full thickness, the upper side must leave through the surface, and that leaves a half-loop with two arms.

At a node, let one line come in and two go out. A circuit around the incoming line can be slid past the node until it surrounds both outgoing lines, and then divided into one circuit for each. Hence

$$\mathbf b_{\rm in}=\mathbf b_1+\mathbf b_2 .$$

An example is

$$\frac a2[110]=\frac a2[10\bar1]+\frac a2[011].$$

Here the incoming line lies in the interface, the first outgoing line is a threading arm, and the second continues along the interface. Circuits through a block built with this node gave these three vectors. So a misfit line can stop being a separate line at a node, while its Burgers vector is carried on by others.

### How much threading does this imply?

Consider Si$_{0.8}$Ge$_{0.2}$ on Si(001), with film thickness $h=200$ nm. With rough lattice parameters of 0.543 nm for Si and 0.566 nm for Ge, linear interpolation gives

$$a_{\rm film}=0.543+0.20\,(0.566-0.543)=0.5476\ {\rm nm},$$

$$f=\frac{a_{\rm film}-a_{\rm Si}}{a_{\rm Si}}=\frac{0.0046}{0.543}=0.847\% .$$

The Burgers vector has length $b=a_{\rm Si}/\sqrt2=0.384$ nm. Its component along the line is

$$\frac a2[10\bar1]\cdot\frac{[1\bar10]}{\sqrt2}=\frac{a}{2\sqrt2}=\frac b2,$$

so the angle between them has cosine $1/2$: this is a 60° dislocation. Its component in the interface, perpendicular to the line, is

$$b_{\rm eff}=\frac a2[10\bar1]\cdot\frac{[110]}{\sqrt2}=\frac{a}{2\sqrt2}=\frac b2=0.192\ {\rm nm}.$$

The size of this component sets how much misfit a line can relieve, and its sign decides whether it does. SiGe on silicon is compressed, so the film must end up with fewer atomic planes than the substrate. For a line directed along $+X$ this requires a negative component of $\mathbf b$ along $Y$. Of our pair, $\frac a2[\bar101]$ relieves (on (111), $\frac a2[0\bar11]$ would serve equally); the opposite sign would add a plane to the film and increase the strain. The lengths and the 60° character are the same for both signs.

Let a fraction $R$ of the misfit be relieved. Across a width $W$ the lines must supply a total offset $RfW$. With spacing $p$ there are $W/p$ lines, each supplying $b_{\rm eff}$. To leading order in $f$,

$$\frac Wp\,b_{\rm eff}=RfW\quad\Longrightarrow\quad p=\frac{b_{\rm eff}}{Rf}.$$

Full relaxation would need $p=0.192/0.00847=22.7$ nm. I choose $R=0.50$, which gives $p=45.3$ nm.

Now count ends. One array of parallel lines has length $1/p$ per unit area, and two perpendicular arrays have $2/p$. If the mean segment length is $L$, the number of segments per area is $2/(pL)$. With two arms to the surface for each segment, the threading density is

$$\rho=2\times\frac{2}{pL}=\frac{4}{pL}.$$

For a chosen $L=20$ µm,

$$\rho=\frac{4}{(4.53\times10^{-6}\ {\rm cm})(2.0\times10^{-3}\ {\rm cm})}=4.4\times10^{8}\ {\rm cm^{-2}} .$$

In a random arrangement of segments with this mean length, I obtained $p$ by counting the lines crossed by scans and $\rho$ by counting ends. The ratio of formula to count was 1.000. This confirms the bookkeeping only, since two arms per segment were built into the count.

The strip picture would put the threading density at zero. Conservation of $\mathbf b$, with one arm for each end and the chosen $R$ and $L$, gives hundreds of millions of lines per square centimetre through the layer in which a device might be made; ten times longer segments would give ten times fewer.

The formula also shows what reduces them. At fixed relaxation $p$ is fixed, so $\rho$ falls as $1/L$: the same misfit length should be made of fewer, longer segments. This can happen when the right arm of one segment meets the left arm of the next on the same glide plane, provided that both segments have the same Burgers vector. Viewed upward, the arms carry $+\mathbf b$ and $-\mathbf b$, so they can annihilate and join the two segments into one.

Reaching $10^5$ cm$^{-2}$ in this model would require

$$L=\frac{4}{p\rho}=\frac{4}{(4.53\times10^{-6}\ {\rm cm})(10^5\ {\rm cm^{-2}})}=8.8\ {\rm cm},$$

which is comparable with a 20 cm wafer. At that length the wafer edge can no longer be ignored.

### When ends do not thread

If a fraction $q$ of segment ends has no arm to the top surface, and every other end has one arm of its own, shared with no other end, the count becomes

$$\rho=\frac{4(1-q)}{pL}.$$

A side wall is one way to obtain $q>0$. Let an arm start at a random position across a mesa of width $M$ and glide a distance $t\le M$ towards one side. It leaves if it started within $t$ of that side, which has probability $t/M$. Averaging over glide distances gives $q=\bar t/M$. With arms gliding 10 µm on average, a 100 µm mesa loses 10% of them, and random trials gave the same 10.0%. For a 20 cm wafer the fraction is 0.005%. Where an arm has left, the misfit segment ends at the side wall, which is a surface and therefore allowed.

Two arms may also fuse into one, as in $\frac a2[0\bar1\bar1]+\frac a2[101]=\frac a2[1\bar10]$; two ends then share a single arm, and the formula overcounts. Nodes are harder to assess. Each segment crosses about $L/p=441$ lines of the other array. Whether a crossing reacts depends on the Burgers vectors and the forces there, which this count does not include.

### Beside a real SiGe layer

The thickness, composition and misfit describe an ordinary SiGe film, but $R$ and $L$ are inputs, not predictions; in growth they depend on temperature, time and the sources of dislocations. Densities of very roughly $10^8$ cm$^{-2}$ or more are a familiar problem in layers relaxed directly on silicon, so the example is in a realistic range. The assumption most open to doubt is that every end has its own arm: if half the ends were at nodes from which no arm runs to the surface, $\rho$ would be halved at the same $p$ and $L$. A T-shaped node of this kind among strain-relieving lines includes a pure edge segment with $b_{\rm eff}=b$, so $p$ would change as well. A node like the one in the example above, which has its own threading arm, brings no such reduction. The lattice parameter of the alloy also lies slightly below the linear value. This lowers $f$ by about 9% and, at fixed $R$, raises $p$ to 50 nm; at fixed $L$, $\rho$ then falls by about 9%. Thermal mismatch over 550 K is about 4% of the misfit. Existing substrate threads, taken as roughly 100 cm$^{-2}$, are far too few to supply the $2.2\times10^8$ cm$^{-2}$ segments at one segment per thread. None of these corrections permits a loose end.

### Reading your micrograph

On the (111) plane, $\sqrt2\,Y+Z$ is constant, so an arm that rises by $h$ along the steepest path moves sideways by $h/\sqrt2=141$ nm. Its length is

$$\sqrt{h^2+\frac{h^2}{2}}=h\sqrt{\frac32}=245\ {\rm nm}.$$

From above, this arm appears as a 141 nm stub, 0.71% of the length of a 20 µm segment. It is short beside the segment, but about three times the line spacing $p=45$ nm, so in a grid this dense it overlaps about three neighbouring lines. An arm may also lean along another direction in its glide plane, which makes the stub longer.

So at each apparent end, look for a short stub, a junction with another line, or a side wall. The line may also continue downward into the substrate; such an end conserves $\mathbf b$ and sends no arm through the film. Remember too that the specimen is a thin foil: where its preparation has cut through a dislocation, the line ends at a real surface, though one that was not there in the original film. The numerical output below lists the circuit results and the values for this example.

## Computed values

```
ATOMIC TEST (lengths in units of a)
Atoms in block: 122811
Misfit segment, b: a/2[1 0 -1]
Right arm, viewed upward, b: a/2[1 0 -1]
Left arm, viewed upward, b: a/2[-1 0 1]
Left arm, along directed line, b: a/2[1 0 -1]
Circuit around both arms: a/2[0 0 0]
Circuit beyond the misfit end: a/2[0 0 0]
Node, first misfit line: a/2[1 0 -1]
Node, second misfit line: a/2[0 1 1]
Node, joined misfit line: a/2[1 1 0]
Node, arm leaving upward: a/2[1 0 -1]
Largest closure deviation from lattice vector: 0.093 a
Closest distance, no slip: 0.7071 a
Closest distance, half slip: 0.6124 a
Half-slip distance ratio: 0.866
EXAMPLE: Si0.8Ge0.2 on Si(001)
Lattice parameters Si, Ge (rough): 0.543, 0.566 nm
Ge fraction: 0.20; film parameter: 0.5476 nm
Misfit f: 0.847 %
Film thickness: 200 nm; relaxed fraction: 0.50
Burgers vector length: 0.3840 nm; angle: 60.0 deg
Misfit-relieving part b_eff: 0.1920 nm
Spacing at full relaxation: 22.7 nm
Spacing at chosen relaxation: 45.3 nm
Arm length: 245 nm; offset: 141 nm
Mean misfit segment length: 20 um
Misfit segments per area: 2.21e+08 cm^-2
Threading density: 4.41e+08 cm^-2
Target threading density: 1e+05 cm^-2
Mean length needed for target: 8.8 cm
Random test, density formula/count: 1.000
NEGLECTED EFFECTS (rough inputs)
Misfit lowered by alloy bowing: 9.4 %
Spacing with bowing: 50.0 nm
Thermal strain over 550 K: 0.036 %
Thermal strain / misfit: 4.3 %
Arm offset / segment length: 0.71 %
Wafer width: 20 cm; arms lost at edge: 0.005 %
Mesa width: 100 um; mean arm glide: 10 um
Arms lost at mesa edge, formula: 10.0 %
Arms lost at mesa edge, count: 10.0 %
Substrate threads (rough): 100 cm^-2
Substrate threads / misfit segments: 4.5e-07
Crossings per misfit segment: 441
```
